**Virtual transmutation and Bennett's equation in a model alloy chain**

The program tests the free-energy change when one A atom becomes B, using $w=(U_1-U_0)/kT$ at frozen positions and $g=-\ln\langle e^{-w}\rangle_0$. States 0 and 1 are the compositions before and after the change, with $n_0$ and $n_1$ independent samples. It asserts that transmutation averages agree with partition sums over all arrangements, and that a quantum-oscillator calculation near its classical limit reproduces the mass and counting factors. It also asserts the leading bias law for large samples, the variance formula for Bennett's estimator, and a larger asymptotic variance for every competing weight tried. With 40 samples in total, the forward and reverse estimates of $g$ have expected biases of $+0.055$ and $-0.057$, while Bennett's estimate has a sampled bias of $0.001\pm0.002$. The root-mean-square errors are 0.33, 0.33 and 0.22. With one sample from each state, Bennett's estimate has a bias of 0.004, so it is not unbiased in general.

## Numerical verification

```python
"""
Result under test: for one A atom turned virtually into B in a classical alloy,
  Q1/Q0 = N_A/(N_B+1) * (m_B/m_A)^(d/2) * <exp(-w)>_0,  w = (U1-U0)/kT.
The logarithm of a one-sided sample average is biased. Bennett's equation
  sum_0 f(M+w-g) = sum_1 f(g-M-w),  f(x)=1/(1+exp(x)),  M=ln(n0/n1)
gives the least asymptotic variance for g = -ln<exp(-w)>_0.
State 0 has N_A, N_B atoms; state 1 has N_A-1, N_B+1 atoms.
Model: periodic harmonic chain of fixed length, d=1, Hartree atomic units.
Species code: A=0, B=1. All samples are independent.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.special import expit

rng = np.random.default_rng(71423)
N, NA, NB = 8, 5, 3
kT, spring, rest_AA = 0.004, 0.1, 5.0
mismatch, unlike_energy = 0.2, -0.002
length, mass_ratio = 41.2, 2.0
beta = 1.0 / kT


def arrangements(number_B):
    result = []
    for places in combinations(range(N), number_B):
        species = np.zeros(N, dtype=int)
        species[list(places)] = 1
        result.append(species)
    return result


def chain_terms(species):
    neighbour = np.roll(species, -1)
    ends = species + neighbour
    chemical = unlike_energy * np.sum(species != neighbour)
    return ends, rest_AA + mismatch * ends, chemical


# Numerical Fourier form of the fixed-length configurational integral.
bond = np.linspace(2.5, 8.0, 1101)
wave = np.linspace(-16.0, 16.0, 641)
fourier = np.exp(-1j * np.outer(wave, bond))
bond_transform = np.array([
    fourier @ np.exp(-beta * spring / 2
                     * (bond - rest_AA - mismatch * c)**2)
    * (bond[1] - bond[0]) for c in range(3)])


def configurational_integral(species):
    ends, _, chemical = chain_terms(species)
    integrand = np.exp(1j * wave * length) * np.prod(
        bond_transform[ends], axis=0)
    integral = np.sum(integrand).real * (wave[1] - wave[0]) / (2 * np.pi)
    return np.exp(-beta * chemical) * integral


states0, states1 = arrangements(NB), arrangements(NB + 1)
Z0 = sum(configurational_integral(s) for s in states0)
Z1 = sum(configurational_integral(s) for s in states1)
g_ref = -np.log(Z1 / Z0 * (NB + 1) / NA)

# Each pair contains an arrangement and the A atom selected for mutation.
rests, chems, weights = [[], []], [[], []], [[], []]
for species in states0:
    for atom in np.flatnonzero(species == 0):
        changed = species.copy()
        changed[atom] = 1
        for state, occupation in enumerate((species, changed)):
            _, rest, chemical = chain_terms(occupation)
            rests[state].append(rest)
            chems[state].append(chemical)
            weights[state].append(configurational_integral(occupation))
rests = np.array(rests)
chems = np.array(chems)
weights = np.array(weights)
weights /= weights.sum(axis=1)[:, None]


def draw(state, count):
    output = np.empty(count)
    block = 200000
    for start in range(0, count, block):
        size = min(block, count - start)
        index = rng.choice(weights.shape[1], size=size, p=weights[state])
        noise = rng.normal(size=(size, N))
        noise -= noise.mean(axis=1)[:, None]
        rest = rests[state][index]
        bonds = rest + ((length - rest.sum(axis=1)) / N)[:, None]
        bonds += np.sqrt(kT / spring) * noise
        energy0 = spring / 2 * np.sum((bonds - rests[0][index])**2, axis=1)
        energy1 = spring / 2 * np.sum((bonds - rests[1][index])**2, axis=1)
        change = energy1 - energy0 + chems[1][index] - chems[0][index]
        output[start:start + size] = beta * change
    return output


pool0, pool1 = draw(0, 2000000), draw(1, 2000000)

# Gaussian mixtures for w, derived separately for the two compositions.
w = np.linspace(-20.0, 20.0, 2001)
dw = w[1] - w[0]
variance_strain = beta * spring * mismatch**2 * (2 - 4 / N)
density = []
for state in (0, 1):
    extension = (length - rests[state].sum(axis=1)) / N
    sign = 1 if state == 0 else -1
    centre = beta * (chems[1] - chems[0] + sign * spring * mismatch**2
                     - 2 * spring * mismatch * extension)
    gauss = np.exp(-(w[None, :] - centre[:, None])**2
                   / (2 * variance_strain))
    gauss /= np.sqrt(2 * np.pi * variance_strain)
    density.append(weights[state] @ gauss)
p0, p1 = density
assert abs(p0.sum() * dw - 1) < 1e-10
assert abs(p1.sum() * dw - 1) < 1e-10
q0, q1 = p0 / p0.sum(), p1 / p1.sum()

# Transmutation average and density relation against direct partition sums.
assert abs(-np.log(q0 @ np.exp(-w)) - g_ref) < 1e-8
assert abs(np.log(q1 @ np.exp(w)) - g_ref) < 1e-8
assert np.max(np.abs(p1 - np.exp(g_ref - w) * p0)) < 1e-8
for sample, probability in ((pool0, q0), (pool1, q1)):
    mean = probability @ w
    variance = probability @ (w - mean)**2
    assert abs(sample.mean() - mean) < 5 * np.sqrt(variance / sample.size)
    assert abs(sample.var() / variance - 1) < 0.01
for values, target in ((np.exp(-pool0), np.exp(-g_ref)),
                       (np.exp(pool1), np.exp(g_ref))):
    error = values.std() / np.sqrt(values.size)
    assert abs(values.mean() - target) < 5 * error

# Quantum bosons near the classical limit test mass and counting factors.
# Here hbar=beta=m_A=1; the remaining quantum error is of order omega.
trap_A, trap_B = 1e-6, 3e-6
omega_A, omega_B = np.sqrt(trap_A), np.sqrt(trap_B / mass_ratio)
level = np.arange(45000)
boltz_A = np.exp(-omega_A * (level + 0.5))
boltz_B = np.exp(-omega_B * (level + 0.5))
Q_two_A = np.sum(boltz_A * np.cumsum(boltz_A[::-1])[::-1])
quantum_ratio = boltz_A.sum() * boltz_B.sum() / Q_two_A
x = np.linspace(-10000, 10000, 20001)
trap_weight = np.exp(-trap_A * x**2 / 2)
trap_average = np.sum(trap_weight * np.exp(-(trap_B - trap_A) * x**2 / 2))
trap_average /= trap_weight.sum()
classical_ratio = 2 * np.sqrt(mass_ratio) * trap_average
assert abs(quantum_ratio / classical_ratio - 1) < 2e-3


def expected_minus_log(probability, positive, count):
    """Expectation of -ln(sample mean), for a variable of unit mean."""
    u = np.linspace(-35.0, 30.0, 1301)
    t = np.exp(u)
    laplace = 1 + probability @ np.expm1(-np.outer(positive, t / count))
    integrand = np.exp(-t) - np.maximum(laplace, 0.0)**count
    return -np.sum(integrand) * (u[1] - u[0])


y0 = np.exp(-w) / (q0 @ np.exp(-w))
y1 = np.exp(w) / (q1 @ np.exp(w))
v0, v1 = q0 @ (y0 - 1)**2, q1 @ (y1 - 1)**2
for probability, positive, relative_variance in ((q0, y0, v0), (q1, y1, v1)):
    for count, tolerance in ((10000, 0.02), (100000, 0.003)):
        shift = expected_minus_log(probability, positive, count)
        assert shift > 0
        assert abs(shift / (relative_variance / (2 * count)) - 1) < tolerance


def bennett(sample0, sample1):
    """Solve one Bennett equation for each row of two sample arrays."""
    M = np.log(sample0.shape[1] / sample1.shape[1])
    low = np.full(sample0.shape[0], -40.0)
    high = np.full(sample0.shape[0], 40.0)
    for _ in range(36):
        g = (low + high) / 2
        balance = expit(g[:, None] - M - sample0).sum(axis=1)
        balance -= expit(M + sample1 - g[:, None]).sum(axis=1)
        high = np.where(balance > 0, g, high)
        low = np.where(balance > 0, low, g)
    return (low + high) / 2


def asymptotic_variance(a, n0, n1):
    top = q0 @ (a**2 * np.exp(-2 * w)) / (q0 @ (a * np.exp(-w)))**2
    bottom = q1 @ a**2 / (q1 @ a)**2
    return (top - 1) / n0 + (bottom - 1) / n1


# Unequal sample numbers test the logarithmic offset and variance formula.
n0, n1, repeats = 300, 100, 5000
set0 = pool0[:n0 * repeats].reshape(repeats, n0)
set1 = pool1[:n1 * repeats].reshape(repeats, n1)
bar_uneven = bennett(set0, set1)
overlap = np.sum(n0 * p0 * n1 * p1 / (n0 * p0 + n1 * p1)) * dw
minimum = 1 / overlap - 1 / n0 - 1 / n1
best = 1 / (1 + n1 / n0 * np.exp(g_ref - w))
assert abs(asymptotic_variance(best, n0, n1) / minimum - 1) < 1e-7
# Sampling noise is near 2 percent; finite-n corrections are also present.
assert abs(bar_uneven.var(ddof=1) / minimum - 1) < 0.10
assert abs(bar_uneven.mean() - g_ref) < 0.02
half_weight = np.exp(w / 2)
half_variance = asymptotic_variance(half_weight, n0, n1)
half_estimate = -np.log(np.exp(-set0 / 2).mean(axis=1)
                        / np.exp(set1 / 2).mean(axis=1))
assert abs(half_estimate.var(ddof=1) / half_variance - 1) < 0.10
forward_variance = asymptotic_variance(np.ones_like(w), n0, n1)
reverse_variance = asymptotic_variance(np.exp(w), n0, n1)
assert min(forward_variance, reverse_variance, half_variance) > minimum
for _ in range(30):
    frequency, phase = rng.uniform(0.3, 2.0), rng.uniform(0, 2 * np.pi)
    trial = best * (1 + 0.3 * np.sin(frequency * w + phase))
    assert asymptotic_variance(trial, n0, n1) > minimum

# Equal total cost: 40 one-sided samples or 20 from each state.
repeats = 20000
forward_sets = pool0[:40 * repeats].reshape(repeats, 40)
reverse_sets = pool1[:40 * repeats].reshape(repeats, 40)
forward = -np.log(np.exp(-forward_sets).mean(axis=1))
reverse = np.log(np.exp(reverse_sets).mean(axis=1))
bar = bennett(forward_sets[:, :20], reverse_sets[:, :20])
forward_bias = expected_minus_log(q0, y0, 40)
reverse_bias = -expected_minus_log(q1, y1, 40)
for estimates, bias in ((forward, forward_bias), (reverse, reverse_bias)):
    error = estimates.std(ddof=1) / np.sqrt(repeats)
    assert abs(estimates.mean() - g_ref - bias) < 5 * error
rms = [np.sqrt(np.mean((e - g_ref)**2)) for e in (forward, reverse, bar)]
assert rms[2] < min(rms[:2])
assert abs(bar.mean() - g_ref) < min(abs(forward_bias), abs(reverse_bias))

# With one sample from each state, Bennett's root is their midpoint.
single = bennett(pool0[:50, None], pool1[:50, None])
assert np.max(np.abs(single - (pool0[:50] + pool1[:50]) / 2)) < 1e-8
single_bias = (q0 @ w + q1 @ w) / 2 - g_ref
assert abs(single_bias) > 1e-5

energy_part = kT * g_ref
count_part = -kT * np.log(NA / (NB + 1))
mass_part = -kT / 2 * np.log(mass_ratio)
delta_mu = energy_part + count_part + mass_part
direct_mu = -kT * np.log(Z1 / Z0 * np.sqrt(mass_ratio))
assert abs(delta_mu - direct_mu) < 1e-12
hartree_J = constants.value("Hartree energy")
temperature = kT * hartree_J / constants.k
hartree_eV = hartree_J / constants.e

print(f"Atoms in state 0: A={NA}, B={NB}; total={N}")
print(f"Thermal energy kT = {kT:.4f} hartree")
print(f"Temperature = {temperature:.1f} K")
print(f"Spring constant = {spring:.3f} hartree/bohr^2")
print(f"AA bond rest length = {rest_AA:.2f} bohr")
print(f"Rest-length increase per B end = {mismatch:.2f} bohr")
print(f"Unlike-neighbour energy = {unlike_energy:.4f} hartree")
print(f"Fixed chain length = {length:.2f} bohr")
print(f"Mass ratio m_B/m_A = {mass_ratio:.2f} (dimensionless)")
print(f"Arrangements in states 0, 1 = {len(states0)}, {len(states1)}")
print(f"Configurational ratio Z1/Z0 = {Z1/Z0:.6f} (dimensionless)")
print(f"Average exp(-w) in state 0 = {np.exp(-g_ref):.6f} (dimensionless)")
print(f"Reference g = {g_ref:.6f} (dimensionless)")
print(f"Mean w in states 0, 1 = {q0@w:.5f}, {q1@w:.5f} (dimensionless)")
print(f"Variance of w in state 0 = {q0@(w-q0@w)**2:.5f} (dimensionless)")
print(f"Variance of w in state 1 = {q1@(w-q1@w)**2:.5f} (dimensionless)")
print(f"Transmutation part kT*g = {energy_part:.7f} hartree")
print(f"Counting part = {count_part:.7f} hartree")
print(f"Mass part = {mass_part:.7f} hartree")
print(f"Delta mu = {delta_mu:.7f} hartree")
print(f"Delta mu = {delta_mu*hartree_eV:.5f} eV")
print(f"Relative variance, forward = {v0:.5f} (dimensionless)")
print(f"Relative variance, reverse = {v1:.5f} (dimensionless)")
print("Estimator comparison below: 40 samples in total, all errors in g")
print(f"Forward: expected bias from integral = {forward_bias:+.5f}")
print(f"Forward: leading bias formula = {v0/80:+.5f}")
print(f"Reverse: expected bias from integral = {reverse_bias:+.5f}")
print(f"Reverse: leading bias formula = {-v1/80:+.5f}")
for name, values, error in zip(("Forward", "Reverse", "Bennett"),
                               (forward, reverse, bar), rms):
    print(f"{name}: sampled bias = {values.mean()-g_ref:+.5f}")
    print(f"{name}: standard deviation = {values.std(ddof=1):.5f}")
    print(f"{name}: rms error = {error:.5f}")
print(f"Bennett bias standard error = {bar.std(ddof=1)/np.sqrt(repeats):.5f}")
print(f"Number of repeated comparisons = {repeats}")
print(f"First data set, forward g = {forward[0]:.5f} (dimensionless)")
print(f"First data set, reverse g = {reverse[0]:.5f} (dimensionless)")
print(f"First data set, Bennett g = {bar[0]:.5f} (dimensionless)")
print(f"Bennett bias for n0=n1=1 = {single_bias:+.6f} (dimensionless)")
print(f"Unequal sample numbers n0, n1 = {n0}, {n1}")
print(f"Bennett predicted variance of g = {minimum:.7f}")
print(f"Bennett sampled variance of g = {bar_uneven.var(ddof=1):.7f}")
print(f"Weight exp(w/2), predicted variance of g = {half_variance:.7f}")
print(f"Forward weight, predicted variance of g = {forward_variance:.7f}")
print(f"Reverse weight, predicted variance of g = {reverse_variance:.7f}")
print(f"Quantum trap partition ratio = {quantum_ratio:.6f} (dimensionless)")
print(f"Classical trap ratio = {classical_ratio:.6f} (dimensionless)")
print("no test failed")
```

Output:

```
Atoms in state 0: A=5, B=3; total=8
Thermal energy kT = 0.0040 hartree
Temperature = 1263.1 K
Spring constant = 0.100 hartree/bohr^2
AA bond rest length = 5.00 bohr
Rest-length increase per B end = 0.20 bohr
Unlike-neighbour energy = -0.0020 hartree
Fixed chain length = 41.20 bohr
Mass ratio m_B/m_A = 2.00 (dimensionless)
Arrangements in states 0, 1 = 56, 70
Configurational ratio Z1/Z0 = 1.181175 (dimensionless)
Average exp(-w) in state 0 = 0.944940 (dimensionless)
Reference g = 0.056634 (dimensionless)
Mean w in states 0, 1 = 1.00679, -0.88606 (dimensionless)
Variance of w in state 0 = 1.90746 (dimensionless)
Variance of w in state 1 = 1.86263 (dimensionless)
Transmutation part kT*g = 0.0002265 hartree
Counting part = -0.0008926 hartree
Mass part = -0.0013863 hartree
Delta mu = -0.0020523 hartree
Delta mu = -0.05585 eV
Relative variance, forward = 5.39598 (dimensionless)
Relative variance, reverse = 5.68457 (dimensionless)
Estimator comparison below: 40 samples in total, all errors in g
Forward: expected bias from integral = +0.05522
Forward: leading bias formula = +0.06745
Reverse: expected bias from integral = -0.05682
Reverse: leading bias formula = -0.07106
Forward: sampled bias = +0.05704
Forward: standard deviation = 0.32423
Forward: rms error = 0.32920
Reverse: sampled bias = -0.05537
Reverse: standard deviation = 0.32612
Reverse: rms error = 0.33078
Bennett: sampled bias = +0.00145
Bennett: standard deviation = 0.22454
Bennett: rms error = 0.22454
Bennett bias standard error = 0.00159
Number of repeated comparisons = 20000
First data set, forward g = 0.19091 (dimensionless)
First data set, reverse g = -0.73202 (dimensionless)
First data set, Bennett g = -0.03340 (dimensionless)
Bennett bias for n0=n1=1 = +0.003730 (dimensionless)
Unequal sample numbers n0, n1 = 300, 100
Bennett predicted variance of g = 0.0056041
Bennett sampled variance of g = 0.0055437
Weight exp(w/2), predicted variance of g = 0.0080791
Forward weight, predicted variance of g = 0.0179866
Reverse weight, predicted variance of g = 0.0568457
Quantum trap partition ratio = 1.632177 (dimensionless)
Classical trap ratio = 1.632993 (dimensionless)
no test failed
```
